# Envelope functions need not be continuous at a heterojunction: a numerical check

```python
"""
Matching of envelope functions at a junction of two diatomic chains.

Result under test: (F_B, F_B') = T (F_A, F_A') with det T = m_B/m_A, while
the separate elements depend on which atom the two chains share:
  shared anion : T11 = V_A/V_B, T21 = 0, T22 = m_B V_B/(m_A V_A),
                 T12 = a (V_A/V_B) (mean E_v - E_I)/(E - E_vA)
  shared cation: T11 = 1, T12 = 0, T22 = m_B/m_A,
                 T21 = 2 m_B a (E_I - mean E_c)      (atomic units)
Symbols: E_c, E_v = cation s and anion p energies; V = bond strength
(+V from a cation to the anion on its right, -V to the one on its left);
a = period; E_I = energy of the shared atom; F = cation amplitude/sqrt(a);
m(E) = (E - E_v)/(2 V^2 a^2).  Numbers: eV, angstrom, electron masses.
A material is a tuple (E_c, E_v, V); a pair is {'A': ..., 'B': ...}.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq

H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e20   # eV angstrom^2
KT = const.k * 300 / const.e                           # eV


def chain(labels, shared, pair, e_int):
    """Site energies and bonds; labelled atoms belong to one material,
    the atoms between them are shared where the label changes."""
    own, other, sign = (0, 1, 1) if shared == 'anion' else (1, 0, -1)
    energies, bonds = [], []
    for i, lab in enumerate(labels):
        energies.append(pair[lab][own])
        if i + 1 < len(labels):
            nxt = labels[i + 1]
            energies.append(pair[lab][other] if lab == nxt else e_int)
            bonds += [sign * pair[lab][2], -sign * pair[nxt][2]]
    return np.array(energies), np.array(bonds)


def mass(E, mat, a):
    return H2M * (E - mat[1]) / (mat[2] * a)**2


def lattice_k(E, mat, a):
    ec, ev, v = mat
    return 2 / a * np.arcsin(np.sqrt((E - ec) * (E - ev) + 0j) / (2 * v))


def matching(E, shared, pair, a, e_int):
    """Derived matching matrix."""
    A, B = pair['A'], pair['B']
    mA, mB = mass(E, A, a), mass(E, B, a)
    if shared == 'anion':
        j = A[2] / B[2]
        t12 = a * j * ((A[1] + B[1]) / 2 - e_int) / (E - A[1])
        return np.array([[j, t12], [0, mB / (mA * j)]])
    t21 = mB * a * (e_int - (A[0] + B[0]) / 2) / H2M
    return np.array([[1, 0], [t21, mB / mA]])


def extract(E, shared, pair, a, e_int, plane=0.0, n=8):
    """Matching matrix read off site-by-site solutions of the chain."""
    e, b = chain('A' * n + 'B' * n, shared, pair, e_int)
    j0 = 2 * n - 1
    psi = np.zeros((len(e), 2))
    psi[0], psi[1] = [1, 0], [0, 1]
    for j in range(1, len(e) - 1):
        psi[j+1] = ((E - e[j]) * psi[j] - b[j-1] * psi[j-1]) / b[j]
    x = (np.arange(len(e)) - j0) * a / 2 - plane
    cat = np.arange(0 if shared == 'anion' else 1, len(e), 2)
    data = []
    for lab, sel in (('A', cat[cat < j0][[1, 4]]),
                     ('B', cat[cat > j0][[2, 5]])):
        k = lattice_k(E, pair[lab], a)
        basis = np.column_stack([np.cos(k * x[sel]), np.sin(k * x[sel]) / k])
        data.append(np.linalg.solve(basis, psi[sel]))
    T = data[1] @ np.linalg.inv(data[0])
    assert np.max(abs(T.imag)) < 1e-8
    return T.real


def lattice_factors(E, shared, mat, a):
    """Centred average and difference of a lattice wave over F and F'."""
    k = lattice_k(E, mat, a)
    if shared == 'anion':
        return np.array([np.cos(k*a/2), np.sin(k*a/2) / (k*a/2)]).real
    return np.array([1, np.sin(k*a) / (k*a)]).real


def transmission_chain(E, shared, pair, a, e_int, n=6):
    """Green function of the junction with two semi-infinite leads."""
    e, b = chain('A' * n + 'B' * n, shared, pair, e_int)
    if shared == 'cation':
        e, b = e[1:-1], b[1:-1]
    H = (np.diag(e) + np.diag(b, 1) + np.diag(b, -1)).astype(complex)
    gam = []
    for lab, site in (('A', 0), ('B', len(e) - 1)):
        k = lattice_k(E, pair[lab], a)
        sig = pair[lab][2]**2 * (1 - np.exp(1j*k*a)) / (E - pair[lab][1])
        H[site, site] += sig
        gam.append(-2 * sig.imag)
    G = np.linalg.inv(E * np.eye(len(e)) - H)
    return gam[0] * gam[1] * abs(G[0, -1])**2


def transmission_envelope(E, T, pair, a):
    k, q = [np.sqrt(mass(E, pair[s], a) * (E - pair[s][0]) / H2M)
            for s in 'AB']
    plus, minus = T @ np.array([1, 1j*k]), T @ np.array([1, -1j*k])
    r = np.linalg.solve(np.column_stack([minus, [-1, -1j*q]]), -plus)[0]
    return 1 - abs(r)**2


# ---- what current conservation leaves free ------------------------------
sig = np.array([[0, 1], [-1, 0]])
units = [u * np.eye(4)[i].reshape(2, 2) for u in (1, 1j) for i in range(4)]
def constraint_columns(gens):
    cols = [(X.conj().T @ sig + sig @ X).ravel() for X in gens]
    return np.array([np.r_[c.real, c.imag] for c in cols]).T
cons = constraint_columns(units)
free_complex = 8 - np.linalg.matrix_rank(cons)
free_real = 4 - np.linalg.matrix_rank(constraint_columns(units[:4]))
assert free_complex == 4 and free_real == 3
null = np.linalg.svd(cons)[2][-free_complex:]
coef = np.array([0.4, -0.7, 0.5, 0.3]) @ null
ratio = 1.7
Tc = np.sqrt(ratio) * expm(sum(c * X for c, X in zip(coef, units)))
assert np.allclose(Tc.conj().T @ sig @ Tc, ratio * sig)
phase = np.sqrt(np.linalg.det(Tc) / ratio)
assert np.max(abs((Tc / phase).imag)) < 1e-10
assert abs(np.linalg.det(Tc / phase) - ratio) < 1e-10

# ---- rough GaAs / Al0.3Ga0.7As parameters -------------------------------
a = 2.83
gapA, gapB, edgeA, edgeB, offset = 1.42, 1.80, 0.067, 0.092, 0.24
def material(ec, gap, m):
    return (ec, ec - gap, np.sqrt(H2M * gap / m) / a)
well = {'A': material(0.0, gapA, edgeA), 'B': material(offset, gapB, edgeB)}
ev_mean = (well['A'][1] + well['B'][1]) / 2
ec_mean = offset / 2

def bloch_mass(mat, period):
    """Band-edge mass from the curvature of the diagonalized Bloch matrix."""
    k = 2e-3
    h = mat[2] * (np.exp(1j*k*period/2) - np.exp(-1j*k*period/2))
    top = np.linalg.eigvalsh([[mat[0], h], [np.conj(h), mat[1]]])[-1]
    return H2M * k**2 / (top - mat[0])
for s, m_in in (('A', edgeA), ('B', edgeB)):
    assert abs(bloch_mass(well[s], a) / m_in - 1) < 1e-3

# ---- matching matrices: site recursion against the derived elements -----
for shared, e_int in (('anion', ev_mean - 0.5), ('cation', ec_mean + 0.3)):
    for E in (0.05, 0.31):
        fA = lattice_factors(E, shared, well['A'], a)
        fB = lattice_factors(E, shared, well['B'], a)
        raw = extract(E, shared, well, a, e_int)
        centred = np.diag(fB) @ raw @ np.diag(1 / fA)
        assert np.allclose(centred, matching(E, shared, well, a, e_int),
                           rtol=1e-7, atol=1e-8)

# determinant against curvature masses, and a moved matching plane
aligned = {'A': (0.0, -1.0, 2.0), 'B': (0.0, -2.5, 3.0)}
mr = bloch_mass(aligned['B'], 3.0) / bloch_mass(aligned['A'], 3.0)
for shared, e_int in (('anion', -1.2), ('cation', 0.2)):
    raw = extract(1e-4, shared, aligned, 3.0, e_int)
    assert abs(np.linalg.det(raw) / mr - 1) < 2e-3
T0 = extract(1e-4, 'anion', aligned, 3.0, -1.2)
T1 = extract(1e-4, 'anion', aligned, 3.0, -1.2, plane=3.0)
assert abs(T1[0, 1] - T0[0, 1] - 3.0 * (T0[1, 1] - T0[0, 0])) < 5e-3
assert np.max(abs(np.diag(T1) - np.diag(T0))) < 2e-3

# ---- equal edges and masses, unequal bonds ------------------------------
twin_a, E_low = 3.0, 0.001
twin = {'A': (0.0, -1.0, 2.0), 'B': (0.0, -4.0, 4.0)}
twin_m = [bloch_mass(twin[s], twin_a) for s in 'AB']
assert abs(twin_m[0] / twin_m[1] - 1) < 1e-3
t_an = transmission_chain(E_low, 'anion', twin, twin_a, -2.5)
t_an_shift = transmission_chain(E_low, 'anion', twin, twin_a, -3.0)
t_cat = transmission_chain(E_low, 'cation', twin, twin_a, 0.0)
t_cat_shift = transmission_chain(E_low, 'cation', twin, twin_a, 0.2)
Z = (twin['A'][2] / twin['B'][2])**2
t_limit = 4 * Z / (1 + Z)**2
t_cont = transmission_envelope(
    E_low, np.diag([1, mass(E_low, twin['B'], twin_a)
                    / mass(E_low, twin['A'], twin_a)]), twin, twin_a)
assert abs(t_an - t_limit) < 2e-3 and abs(t_an_shift - t_limit) < 2e-3
assert t_cat > 0.999 and t_cont > 0.999
for E in (E_low, 0.05):
    for shared, e_int in (('anion', -3.0), ('cation', 0.2)):
        T = matching(E, shared, twin, twin_a, e_int)
        assert abs(transmission_chain(E, shared, twin, twin_a, e_int)
                   - transmission_envelope(E, T, twin, twin_a)) < 5e-3

# ---- quantum well -------------------------------------------------------
cells, side = 20, 60
L = cells * a

def chain_level(shared, pair, e_int, n=cells):
    e, b = chain('B'*side + 'A'*n + 'B'*side, shared, pair, e_int)
    val, vec = eigh_tridiagonal(e, b, select='v',
                                select_range=(1e-4, offset - 1e-4))
    return val[0], vec[:, 0]

def envelope_level(jump, edge_masses=False):
    """Lowest even state for a diagonal matching matrix with T11 = jump."""
    def mismatch(E):
        mA, mB = ((edgeA, edgeB) if edge_masses else
                  (mass(E, well['A'], a), mass(E, well['B'], a)))
        k = np.sqrt(mA * E / H2M)
        kap = np.sqrt(mB * (offset - E) / H2M)
        return (kap * jump * np.cos(k*L/2)
                - mB / (mA * jump) * k * np.sin(k*L/2))
    grid = np.linspace(1e-4, offset - 1e-4, 400)
    f = np.array([mismatch(E) for E in grid])
    i = np.where(f[:-1] * f[1:] < 0)[0][0]
    return brentq(mismatch, grid[i], grid[i+1], xtol=1e-13)

E_an, vec = chain_level('anion', well, ev_mean)
E_cat, _ = chain_level('cation', well, ec_mean)
T_well = matching(E_an, 'anion', well, a, ev_mean)
T_raw = extract(E_an, 'anion', well, a, ev_mean)
jump = T_well[0, 0]
E_jump, E_cont = envelope_level(jump), envelope_level(1.0)
assert abs(E_an - E_jump) < 0.2 * abs(E_an - E_cont)
assert abs(E_cat - E_cont) < 0.2 * abs(E_an - E_cont)

# jump read from the eigenvector by cubic extrapolation from each side
w = np.array([35, -35, 21, -5]) / 16
last = 2 * (side + cells - 1)
seen = (w @ vec[last + 2 + 2*np.arange(4)]) / (w @ vec[last - 2*np.arange(4)])
assert abs(seen - jump) < 0.01 and seen - 1 > 0.02

# ---- sizes of effects left out or uncertain -----------------------------
d_width = chain_level('anion', well, ev_mean, cells + 1)[0] - E_an
heavy = {'A': well['A'], 'B': material(offset, gapB, 1.05 * edgeB)}
d_mass = chain_level('anion', heavy, ev_mean)[0] - E_an
d_anion = chain_level('anion', well, ev_mean + 0.2)[0] - E_an
T12_shift = matching(E_an, 'anion', well, a, ev_mean + 0.2)[0, 1]
d_nonpar = envelope_level(1.0, edge_masses=True) - E_cont
p_bar = 1 - np.sum(vec[2*side:2*(side + cells) - 1]**2)
d_plane = p_bar * KT * (edgeA / edgeB - 1)
split = 0.34
def coupling2(m, gap):
    return (1/m - 1) / (2/gap + 1/(gap + split))
jump_full = np.sqrt(coupling2(edgeA, gapA) / coupling2(edgeB, gapB))
d_full = envelope_level(jump_full) - E_jump
kappa = np.sqrt(mass(E_an, well['B'], a) * (offset - E_an) / H2M)

print(f"free real parameters, current conservation only: {free_complex}")
print(f"free real parameters, with time reversal: {free_real}")
print("-- twin chains: equal edges and masses --")
print(f"period {twin_a:.1f} angstrom; energy above edge {E_low:.3f} eV")
print(f"gaps A, B: {-twin['A'][1]:.1f}, {-twin['B'][1]:.1f} eV")
print(f"bonds A, B: {twin['A'][2]:.1f}, {twin['B'][2]:.1f} eV")
print(f"edge masses A, B: {twin_m[0]:.4f}, {twin_m[1]:.4f} m_e")
print(f"transmission, continuity rule: {t_cont:.4f}")
print(f"transmission, shared anion at mean energy: {t_an:.4f}")
print(f"transmission, shared anion 0.5 eV lower: {t_an_shift:.4f}")
print(f"transmission, edge formula for shared anion: {t_limit:.4f}")
print(f"transmission, shared cation at mean energy: {t_cat:.4f}")
print(f"transmission, shared cation 0.2 eV higher: {t_cat_shift:.4f}")
print("-- well, rough GaAs/Al0.3Ga0.7As parameters --")
print(f"hbar^2/(2 m_e): {H2M:.4f} eV angstrom^2")
print(f"period: {a:.2f} angstrom; well cells: {cells}")
print(f"well width: {L:.1f} angstrom = {L/10:.2f} nm")
print(f"gaps A, B: {gapA:.2f}, {gapB:.2f} eV")
print(f"conduction offset: {offset:.2f} eV")
print(f"edge masses A, B: {edgeA:.3f}, {edgeB:.3f} m_e")
print(f"bonds V_A, V_B: {well['A'][2]:.4f}, {well['B'][2]:.4f} eV")
print(f"mean anion energy: {ev_mean:.3f} eV")
print(f"mass A at level: {mass(E_an, well['A'], a):.5f} m_e")
print(f"mass B at level: {mass(E_an, well['B'], a):.5f} m_e")
print(f"T11, T22 derived: {jump:.4f}, {T_well[1, 1]:.4f}")
print(f"T11, T22 from chain (F, F'): {T_raw[0, 0]:.4f}, {T_raw[1, 1]:.4f}")
print(f"det T derived: {np.linalg.det(T_well):.4f}")
print(f"F_B/F_A read from eigenvector: {seen:.4f}")
print(f"level, chain, shared anion: {E_an:.5f} eV = {E_an*1e3:.2f} meV")
print(f"level, envelope with derived T: {E_jump:.5f} eV")
print(f"level, envelope with continuity: {E_cont:.5f} eV")
print(f"level, chain, shared cation: {E_cat:.5f} eV")
print(f"continuity error, shared anion: {E_cont - E_an:+.5f} eV")
print(f"derived-T error, shared anion: {E_jump - E_an:+.5f} eV")
print(f"barrier decay length of F: {1/kappa:.1f} angstrom")
print("-- level changes from other effects --")
print(f"one more monolayer: {d_width:+.5f} eV")
print(f"barrier mass 5 percent larger: {d_mass:+.5f} eV")
print(f"interface anion 0.2 eV higher: {d_anion:+.5f} eV")
print(f"T12 for that anion shift: {T12_shift:+.4f} angstrom")
print(f"edge masses instead of m(E): {d_nonpar:+.5f} eV")
print(f"thermal energy at 300 K: {KT:.5f} eV")
print(f"probability in barriers: {p_bar:.4f}")
print(f"in-plane motion at thermal energy: {d_plane:+.5f} eV")
print(f"split-off energy, rough: {split:.2f} eV")
print(f"T11 with split-off and free-electron terms: {jump_full:.4f}")
print(f"level change from that T11: {d_full:+.5f} eV")
print("verified")
```

Printed output:

```
free real parameters, current conservation only: 4
free real parameters, with time reversal: 3
-- twin chains: equal edges and masses --
period 3.0 angstrom; energy above edge 0.001 eV
gaps A, B: 1.0, 4.0 eV
bonds A, B: 2.0, 4.0 eV
edge masses A, B: 0.1058, 0.1058 m_e
transmission, continuity rule: 1.0000
transmission, shared anion at mean energy: 0.6401
transmission, shared anion 0.5 eV lower: 0.6401
transmission, edge formula for shared anion: 0.6400
transmission, shared cation at mean energy: 1.0000
transmission, shared cation 0.2 eV higher: 0.2856
-- well, rough GaAs/Al0.3Ga0.7As parameters --
hbar^2/(2 m_e): 3.8100 eV angstrom^2
period: 2.83 angstrom; well cells: 20
well width: 56.6 angstrom = 5.66 nm
gaps A, B: 1.42, 1.80 eV
conduction offset: 0.24 eV
edge masses A, B: 0.067, 0.092 m_e
bonds V_A, V_B: 3.1753, 3.0508 eV
mean anion energy: -1.490 eV
mass A at level: 0.07022 m_e
mass B at level: 0.08322 m_e
T11, T22 derived: 1.0408, 1.1387
T11, T22 from chain (F, F'): 1.0356, 1.1368
det T derived: 1.1852
F_B/F_A read from eigenvector: 1.0354
level, chain, shared anion: 0.06823 eV = 68.23 meV
level, envelope with derived T: 0.06844 eV
level, envelope with continuity: 0.06551 eV
level, chain, shared cation: 0.06566 eV
continuity error, shared anion: -0.00271 eV
derived-T error, shared anion: +0.00022 eV
barrier decay length of F: 16.3 angstrom
-- level changes from other effects --
one more monolayer: -0.00390 eV
barrier mass 5 percent larger: +0.00089 eV
interface anion 0.2 eV higher: +0.00079 eV
T12 for that anion shift: -0.3958 angstrom
edge masses instead of m(E): -0.00101 eV
thermal energy at 300 K: 0.02585 eV
probability in barriers: 0.1195
in-plane motion at thermal energy: -0.00084 eV
split-off energy, rough: 0.34 eV
T11 with split-off and free-electron terms: 1.0615
level change from that T11: +0.00145 eV
verified
```
